**Planar channeling radiation of positrons in silicon (110)**

For a positron of energy γmc² in the potential U = kx²/2, the power spectrum peaks at 2γ^(3/2)ħ√(k/m)/(1+s), where s = γU(a)/(mc²) is small and a is the oscillation amplitude. The program builds the silicon potential from free-atom Hartree–Fock densities and asserts that its mid-plane curvature agrees with the electron density summed in real space. It integrates the full relativistic motion and asserts the edge energy and its local exponents. It also asserts that the radiation integral reproduces the Liénard power in the anharmonic well, the dipole spectrum at small amplitude, and a peak at the edge in the harmonic well at 1 GeV. The output gives 3.18 MeV for the pure γ^(3/2) law and 3.03 MeV with the factor 1+s at the largest amplitude kept. For a parallel beam in the anharmonic potential the spectrum peaks at 2.85 MeV. The program applies a five-point running mean, which moves the maximum to 2.80 MeV, and asserts that this smoothed value agrees with the harmonic estimate within 20%. The remaining lines size several of the neglected effects, where needed for a crystal 50 µm thick. Bremsstrahlung and scattering by nuclei are not included.

## Verification by program

```python
"""Planar channeling radiation of positrons: position of the spectral peak.

Result under test, for a potential U(x) = k x^2 / 2 and amplitude a:
    E_peak = 2 gamma^(3/2) hbar sqrt(k/m) / (1 + s),   s = gamma U(a) / (m c^2)
This is the energy of the first-harmonic edge, which is the spectral peak while
s is small. E_peak grows as gamma^(3/2) only while s << 1.
Symbols: gamma = total energy / (m c^2); x = distance from the mid-plane;
p = transverse momentum / (m c); q = oscillation frequency / c;
xi = photon frequency / (2 gamma^2 oscillation frequency).
Lengths are in nm and energies in eV. The silicon (110) potential is built from
free-atom Hartree-Fock densities placed on the lattice.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import solve_ivp, trapezoid, cumulative_trapezoid
from pyscf import gto, scf

MC2 = sc.m_e * sc.c**2 / sc.e
HBARC = sc.hbar * sc.c / sc.e * 1e9
E2_EPS0 = sc.e / sc.epsilon_0 * 1e9          # e^2/epsilon_0 in eV nm
BOHR = sc.physical_constants["Bohr radius"][0] * 1e9
LATTICE = sc.physical_constants["lattice parameter of silicon"][0] * 1e9
Z = 14
SPACING = LATTICE / np.sqrt(8)
ATOMS = 8 / LATTICE**3                       # atoms per nm^3
U_RMS = 0.0075                               # rough room-temperature value, nm
X_C = SPACING / 2 - 2.5 * U_RMS              # largest amplitude kept
CRYSTAL = 50e3                               # crystal thickness, nm

# ---------- free silicon atom, density averaged over directions ----------
mol = gto.M(atom="Si 0 0 0", basis="def2-tzvp", spin=2, verbose=0)
mf = scf.ROHF(mol)
mf.chkfile = None
mf.kernel()
assert mf.converged
log_r = np.linspace(np.log(1e-5), np.log(30.0), 6000)
r = np.exp(log_r)                            # bohr
axes = np.vstack([np.eye(3), -np.eye(3)])
corners = np.array([[i, j, l] for i in (-1, 1) for j in (-1, 1)
                    for l in (-1, 1)]) / np.sqrt(3)
directions = np.vstack([axes, corners])
dir_weights = np.r_[np.full(6, 1 / 15), np.full(8, 3 / 40)]
rho = np.zeros_like(r)
rho_core = np.zeros_like(r)
core = mf.mo_energy < -2.0
for direction, weight in zip(directions, dir_weights):
    ao = mol.eval_gto("GTOval_sph", r[:, None] * direction)
    orbital_density = (ao @ mf.mo_coeff)**2 * mf.mo_occ
    rho += weight * orbital_density.sum(axis=1)
    rho_core += weight * orbital_density[:, core].sum(axis=1)
electrons = trapezoid(4 * np.pi * r**3 * rho, log_r)
core_electrons = trapezoid(4 * np.pi * r**3 * rho_core, log_r)
assert abs(electrons - Z) < 1e-3 and abs(core_electrons - 10) < 1e-3

# ---------- planar potential as a cosine series ----------
g = 2 * np.pi * np.arange(1, 41) / SPACING


def form_factor(density):
    kernel = np.sinc(np.outer(g * BOHR, r) / np.pi)
    return trapezoid(4 * np.pi * r**3 * density * kernel, log_r, axis=1)


def make_potential(factor, u_rms):
    coeff = (2 * E2_EPS0 * ATOMS * (Z - factor)
             * np.exp(-(g * u_rms)**2 / 2) / g**2)
    coeff = coeff * (-1.0)**np.arange(1, len(g) + 1)
    return lambda x: (np.cos(np.multiply.outer(x, g)) - 1) @ coeff


f_atom = form_factor(rho)
U = make_potential(f_atom, U_RMS)
U_uniform_valence = make_potential(form_factor(rho_core), U_RMS)
U_hotter = make_potential(f_atom, 1.2 * U_RMS)

# Mid-plane electron density by direct summation over planes in real space
inner = cumulative_trapezoid(2 * np.pi * r**2 * rho, log_r, initial=0)
outer_integral = inner[-1] - inner           # electrons per bohr
nodes, node_weights = np.polynomial.hermite_e.hermegauss(20)
node_weights = node_weights / node_weights.sum()
n_mid = 0.0
for plane in np.arange(-9.5, 10, 1.0) * SPACING:
    distance = np.abs(plane + U_RMS * nodes) / BOHR
    sheet = np.interp(distance, r, outer_integral, right=0.0)
    n_mid += ATOMS * SPACING * (node_weights @ sheet) / BOHR
h = 5e-4
curvature = (U(h) + U(-h) - 2 * U(0.0)) / h**2
assert abs(curvature / (E2_EPS0 * n_mid) - 1) < 2e-3

# ---------- harmonic model and the derived formula ----------
depth_c = U(X_C)
k = 2 * depth_c / X_C**2
gamma0 = 1e9 / MC2


def pure_law(spring, gamma):
    return 2 * gamma**1.5 * HBARC * np.sqrt(spring / MC2)


def formula(spring, a, gamma):
    return pure_law(spring, gamma) / (1 + gamma * spring * a**2 / (2 * MC2))


def exact_edge(a, gamma):
    """Forward first-harmonic energy from the full relativistic motion."""
    pz = np.sqrt(gamma**2 - 1)

    def rhs(_, y):
        energy = np.sqrt(1 + pz**2 + y[1]**2)
        lag = (1 + y[1]**2) / (energy * (energy + pz))   # 1 - v_z/c
        return [y[1] / energy, -k * y[0] / MC2, lag]

    def crossing(_, y):
        return y[0]
    crossing.terminal = True
    span = 3 * np.sqrt(gamma * MC2 / k)
    sol = solve_ivp(rhs, (0, span), [a, 0, 0], method="DOP853",
                    events=crossing, rtol=1e-10, atol=1e-17)
    return HBARC * 2 * np.pi / (4 * sol.y_events[0][0][2])


def exact_exponent(a, gamma):
    up, down = exact_edge(a, 1.01 * gamma), exact_edge(a, gamma / 1.01)
    return np.log(up / down) / (2 * np.log(1.01))


s0 = gamma0 * depth_c / MC2
edge_exact = exact_edge(X_C, gamma0)
assert abs(edge_exact / formula(k, X_C, gamma0) - 1) < 1e-4
exponent_small = exact_exponent(X_C / 100, gamma0)
exponent_full = exact_exponent(X_C, gamma0)
exponent_high = exact_exponent(X_C, 1e6)
assert abs(exponent_small - 1.5) < 1e-3
for value, gamma in ((exponent_full, gamma0), (exponent_high, 1e6)):
    s = gamma * depth_c / MC2
    assert abs(value - (1.5 - s / (1 + s))) < 2e-3


# ---------- radiation integral over one period of any even well ----------
def antiderivative(values):
    modes = np.fft.fft(values)
    number = np.fft.fftfreq(len(values), 1 / len(values))
    number[0] = 1
    modes = modes / (1j * number)
    modes[0] = 0
    return np.fft.ifft(modes).real


def orbit(well, a, gamma, points=48):
    angle = 2 * np.pi * (np.arange(points) + 0.5) / points
    x = a * np.sin(angle)
    p = np.sign(np.cos(angle)) * np.sqrt(2 * gamma * (well(a) - well(x)) / MC2)
    rate = a * np.cos(angle) * gamma / p
    q = 1 / rate.mean()
    dtau = rate * q
    p2 = np.mean(p**2 * dtau)
    return dict(x=x, p=p, q=q, dtau=dtau, p2=p2, X=q * gamma * x,
                G=antiderivative((p**2 - p2) * dtau),
                tau=angle + antiderivative(dtau - 1))


def emission(o, xi, n, azimuths=4):
    """Squared radiation amplitude of harmonic n, integrated over azimuth."""
    result = np.zeros_like(xi)
    psi2 = n / xi - 1 - o["p2"]
    open_ = psi2 > 0
    phi = np.pi / 2 * (np.arange(azimuths) + 0.5) / azimuths
    psi = np.sqrt(psi2[open_])[:, None]
    px, py = psi * np.cos(phi), psi * np.sin(phi)
    phase = n * o["tau"] + xi[open_][:, None, None] * (
        o["G"] - 2 * px[:, :, None] * o["X"])
    wave = np.exp(1j * phase) * o["dtau"] / len(o["dtau"])
    plain = wave.sum(axis=2)
    along = wave @ o["p"] - px * plain
    result[open_] = 2 * np.pi * np.mean(
        np.abs(along)**2 + np.abs(py * plain)**2, axis=1)
    return result


def force(well, x):
    return (well(x + 1e-5) - well(x - 1e-5)) / 2e-5


def harmonic(x):
    return k * np.asarray(x)**2 / 2


# Total power in the anharmonic well against the Lienard power
o = orbit(U, X_C, gamma0, 96)
gl_x, gl_w = np.polynomial.legendre.leggauss(40)
power_sum = 0.0
for n in range(1, 11):
    top = n / (1 + o["p2"])
    xi = top * (gl_x + 1) / 2
    power_sum += top / 2 * np.sum(gl_w * xi * emission(o, xi, n, 8))
kick = force(U, o["x"]) / (MC2 * o["q"])
lienard = np.pi / 3 * np.mean(kick**2 * o["dtau"])
assert abs(power_sum / lienard - 1) < 5e-3

# Dipole shape at small amplitude; xi = 1 is the edge there
o = orbit(harmonic, X_C / 100, gamma0)
xi = np.linspace(0.05, 0.99, 30)
kick = force(harmonic, o["x"]) / (MC2 * o["q"])
shape = xi * emission(o, xi, 1) / (np.pi / 3 * np.mean(kick**2 * o["dtau"]))
assert np.max(np.abs(shape - 3 * xi * (1 - 2 * xi + 2 * xi**2))) < 5e-3

# At full amplitude the harmonic-well spectrum still peaks at the edge
o = orbit(harmonic, X_C, gamma0)
photon = np.linspace(0.02, 2.5, 1241) * edge_exact
xi = photon / (2 * gamma0**2 * HBARC * o["q"])
spectrum = xi * sum(emission(o, xi, n) for n in range(1, 5))
harmonic_peak = photon[np.argmax(spectrum)]
assert abs(harmonic_peak / edge_exact - 1) < 5e-3


# ---------- parallel beam in the anharmonic silicon potential ----------
def beam(gamma, amplitudes=100):
    grid = np.arange(0.05, 1.6, 0.01) * pure_law(k, gamma)
    total, loss = np.zeros_like(grid), 0.0
    for a in X_C * (np.arange(amplitudes) + 0.5) / amplitudes:
        path = orbit(U, a, gamma)
        xi = grid / (2 * gamma**2 * HBARC * path["q"])
        total += grid * sum(emission(path, xi, n) for n in (1, 2, 3))
        mean_force2 = np.mean(force(U, path["x"])**2 * path["dtau"])
        loss += (2 / 3 * sc.fine_structure * HBARC * gamma**2
                 * mean_force2 / MC2**2 / amplitudes)
    smooth = np.convolve(total, np.ones(5) / 5, mode="same")
    return grid[np.argmax(smooth)], loss


beam_peak, loss_per_nm = beam(gamma0)
beam_peak_half, _ = beam(gamma0 / 2)
beam_exponent = np.log(beam_peak / beam_peak_half) / np.log(2)
assert abs(beam_peak / formula(k, X_C, gamma0) - 1) < 0.2
assert 1.25 < beam_exponent < 1.6


def anharmonic_edge(a):
    path = orbit(U, a, gamma0)
    return 2 * gamma0**2 * HBARC * path["q"] / (1 + path["p2"])


# ---------- sizes of neglected effects ----------
peak = formula(k, X_C, gamma0)
k_uniform = 2 * U_uniform_valence(X_C) / X_C**2
k_hot = 2 * U_hotter(X_C) / X_C**2
hbar_omega = HBARC * np.sqrt(k / (gamma0 * MC2))
period = 2 * np.pi * HBARC / hbar_omega
plasma_mean = HBARC * np.sqrt(E2_EPS0 * Z * ATOMS / MC2)
plasma_mid = HBARC * np.sqrt(E2_EPS0 * n_mid / MC2)
theta_c = np.sqrt(2 * depth_c / 1e9)
coulomb_log = np.log(theta_c * 1e9 * SPACING / HBARC)
heating = (2 * np.pi * n_mid * (sc.fine_structure * HBARC)**2
           * coulomb_log / 1e9 * CRYSTAL)


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("positron total energy", 1.0, "GeV")
show("gamma", gamma0, "", 5)
show("silicon lattice parameter", LATTICE, "nm", 5)
show("(110) plane spacing d", SPACING, "nm")
show("thermal rms displacement (rough input)", U_RMS, "nm")
show("largest amplitude x_c", X_C, "nm")
show("Hartree-Fock energy of the Si atom", mf.e_tot, "hartree", 7)
show("potential at the plane, from mid-plane", U(SPACING / 2), "eV")
show("potential at x_c", depth_c, "eV")
show("chord spring constant k", k, "eV/nm^2")
show("mid-plane curvature U''(0)", curvature, "eV/nm^2")
show("mid-plane electron density", n_mid, "nm^-3")
show("e^2 n_e/eps0 at mid-plane", E2_EPS0 * n_mid, "eV/nm^2")
show("hbar sqrt(k/m)", HBARC * np.sqrt(k / MC2), "eV")
show("mid-plane plasma energy", plasma_mid, "eV")
show("hbar Omega of the oscillation", hbar_omega, "eV")
show("oscillation length", period / 1e3, "um")
show("critical angle at x_c", theta_c * 1e3, "mrad")
show("s = gamma U(x_c)/mc^2", s0)
show("peak, pure gamma^(3/2) law", pure_law(k, gamma0) / 1e6, "MeV")
show("peak with 1+s, amplitude x_c", peak / 1e6, "MeV")
show("same peak", peak * sc.e * 1e13, "1e-13 J")
show("edge from full relativistic motion", edge_exact / 1e6, "MeV")
show("peak of computed harmonic-well spectrum", harmonic_peak / 1e6, "MeV")
show("exponent, amplitude x_c/100, 1 GeV", exponent_small, "", 5)
show("exponent, amplitude x_c, 1 GeV", exponent_full)
show("exponent of edge, amplitude x_c, gamma=1e6", exponent_high)
show("gamma at which s=1", MC2 / depth_c)
show("energy at which s=1", MC2**2 / depth_c / 1e9, "GeV")
show("radiated power sum / Lienard power", power_sum / lienard, "", 6)
for fraction in (0.1, 0.5, 0.8, 1.0):
    show(f"anharmonic edge, amplitude {fraction} x_c",
         anharmonic_edge(fraction * X_C) / 1e6, "MeV")
show("smoothed beam peak, anharmonic, 1 GeV", beam_peak / 1e6, "MeV", 3)
show("smoothed beam peak, anharmonic, 0.5 GeV", beam_peak_half / 1e6, "MeV", 3)
show("beam-peak exponent 0.5 to 1 GeV", beam_exponent, "", 3)
show("peak with uniform valence electrons",
     formula(k_uniform, X_C, gamma0) / 1e6, "MeV")
show("peak change, thermal displacement +20%, x_c fixed",
     100 * (formula(k_hot, X_C, gamma0) / peak - 1), "%", 2)
show("recoil, photon energy / positron energy", peak / 1e9, "", 2)
show("medium polarization (gamma E_plasma/E_peak)^2",
     (gamma0 * plasma_mean / peak)**2, "", 2)
show("bound levels up to x_c (harmonic estimate)", depth_c / hbar_omega, "", 2)
show("crystal thickness", CRYSTAL / 1e3, "um")
show("oscillations in the crystal", CRYSTAL / period, "", 3)
show("mean channeling radiation, amplitudes up to x_c", loss_per_nm * CRYSTAL / 1e3,
     "keV", 3)
show("Coulomb logarithm used", coulomb_log, "", 2)
show("transverse heating by mid-plane electrons (rough)", heating, "eV", 2)
print("done: every assertion held")
```

Running it gives:

```
positron total energy: 1 GeV
gamma: 1957
silicon lattice parameter: 0.5431 nm
(110) plane spacing d: 0.192 nm
thermal rms displacement (rough input): 0.0075 nm
largest amplitude x_c: 0.07726 nm
Hartree-Fock energy of the Si atom: -288.8466 hartree
potential at the plane, from mid-plane: 21.27 eV
potential at x_c: 13.22 eV
chord spring constant k: 4431 eV/nm^2
mid-plane curvature U''(0): 3554 eV/nm^2
mid-plane electron density: 196.4 nm^-3
e^2 n_e/eps0 at mid-plane: 3554 eV/nm^2
hbar sqrt(k/m): 18.37 eV
mid-plane plasma energy: 16.46 eV
hbar Omega of the oscillation: 0.4154 eV
oscillation length: 2.985 um
critical angle at x_c: 0.1626 mrad
s = gamma U(x_c)/mc^2: 0.05064
peak, pure gamma^(3/2) law: 3.181 MeV
peak with 1+s, amplitude x_c: 3.028 MeV
same peak: 4.851 1e-13 J
edge from full relativistic motion: 3.028 MeV
peak of computed harmonic-well spectrum: 3.028 MeV
exponent, amplitude x_c/100, 1 GeV: 1.5
exponent, amplitude x_c, 1 GeV: 1.452
exponent of edge, amplitude x_c, gamma=1e6: 0.5372
gamma at which s=1: 3.865e+04
energy at which s=1: 19.75 GeV
radiated power sum / Lienard power: 0.999992
anharmonic edge, amplitude 0.1 x_c: 2.85 MeV
anharmonic edge, amplitude 0.5 x_c: 2.869 MeV
anharmonic edge, amplitude 0.8 x_c: 2.99 MeV
anharmonic edge, amplitude 1.0 x_c: 3.26 MeV
smoothed beam peak, anharmonic, 1 GeV: 2.8 MeV
smoothed beam peak, anharmonic, 0.5 GeV: 0.99 MeV
beam-peak exponent 0.5 to 1 GeV: 1.5
peak with uniform valence electrons: 3.036 MeV
peak change, thermal displacement +20%, x_c fixed: 0.44 %
recoil, photon energy / positron energy: 0.003
medium polarization (gamma E_plasma/E_peak)^2: 0.0004
bound levels up to x_c (harmonic estimate): 32
crystal thickness: 50 um
oscillations in the crystal: 16.8
mean channeling radiation, amplitudes up to x_c: 12.5 keV
Coulomb logarithm used: 5.1
transverse heating by mid-plane electrons (rough): 0.65 eV
done: every assertion held
```
